# A perturber in a Rydberg series: defects, fractions and lifetimes: a program that tests the result

```python
# Two-channel quantum defect theory of one perturber in a Rydberg series.
# Result under test (Hartree atomic units, lower threshold at E = 0):
#   levels:   tan(pi(nu1+mu1)) tan(pi(nu2+mu2)) = R^2,
#             E = -1/(2 nu1^2) = I2 - 1/(2 nu2^2)
#   defect:   delta = n - nu1 = mu1 + 1/2 + arctan(tan(phi)/R^2)/pi,
#             phi = pi(nu2 - nu_p), nu_p = uncoupled perturber
#   fraction: w2 = s nu2^3/(nu1^3 + s nu2^3),  s = d delta/d nu2
#   decay:    1/tau = (1-w2)/(tau0 nu1^3) + (w2/tau_p)(nu_p/nu2)^3,
#             if loss enters only through mu1 and mu2 (R stays real)
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import brentq, curve_fit
from scipy.special import eval_genlaguerre

I2, mu1, mu2, R = 0.05, 0.20, 0.95, 0.15
tau0_ns, taup_ns = 1.0, 10.0
R2 = R**2
nu_p = 4 - mu2
E_p = I2 - 1 / (2 * nu_p**2)
width = 2 * R2 / (np.pi * nu_p**3)
ns = 1e-9 / physical_constants["atomic unit of time"][0]


def nu2_of(nu1, threshold=I2):
    return 1 / np.sqrt(2 * threshold + 1 / nu1**2)


def defect(nu2, base, centre, r2):
    return base + 0.5 + np.arctan(np.tan(np.pi * (nu2 - centre)) / r2) / np.pi


def fraction(nu1, nu2, centre, r2):
    phi = np.pi * (nu2 - centre)
    slope = r2 / (r2**2 * np.cos(phi)**2 + np.sin(phi)**2)
    return slope * nu2**3 / (nu1**3 + slope * nu2**3)


def level(n):
    """nu1 of the level with label n, from the defect formula."""
    return brentq(lambda x: x + defect(nu2_of(x), mu1, nu_p, R2) - n,
                  n - mu1 - 1, n - mu1, xtol=1e-13)


def determinant_levels(threshold):
    """All nu1 between 6.5 and 20.5, from sign changes of the determinant."""
    def det(x):
        a = np.pi * (x + mu1)
        b = np.pi * (nu2_of(x, threshold) + mu2)
        return np.sin(a) * np.sin(b) - R2 * np.cos(a) * np.cos(b)
    grid = np.arange(6.5, 20.505, 0.01)
    val = det(grid)
    return np.array([brentq(det, grid[i], grid[i + 1], xtol=1e-13)
                     for i in range(len(grid) - 1) if val[i] * val[i + 1] < 0])


# Levels: determinant scan against the defect formula, and level counting
scan = determinant_levels(I2)
labels = np.arange(7, 7 + len(scan))
formula = np.array([level(n) for n in labels])
assert np.max(np.abs(scan - formula)) < 1e-9
unperturbed = sum(6.5 < n - mu1 < 20.5 for n in range(1, 40))
assert len(scan) == unperturbed + 1

# One full unit of nu2: follow the phase of channel 1 continuously
theta2 = np.pi * (np.linspace(nu_p - 0.5, nu_p + 0.5, 4001) + mu2)
theta1 = np.unwrap(np.arctan2(R2 * np.cos(theta2), np.sin(theta2)))
cycle_rise = -(theta1[-1] - theta1[0]) / np.pi
assert abs(cycle_rise - 1) < 1e-10

# Fractions: energy shift per shift of the upper threshold
h = 1e-7
e_plus = -0.5 / determinant_levels(I2 + h)**2
e_minus = -0.5 / determinant_levels(I2 - h)**2
w_formula = fraction(scan, nu2_of(scan), nu_p, R2)
w_error = np.max(np.abs((e_plus - e_minus) / (2 * h) - w_formula))
assert w_error < 1e-5

# Sum of fractions against the rise of the defect between the outer edges
many = np.array([level(n) for n in range(8, 401)])
w_sum = np.sum(fraction(many, nu2_of(many), nu_p, R2))
edges = np.array([level(7.5), level(400.5)])
edge_defects = defect(nu2_of(edges), mu1, nu_p, R2)
rise = edge_defects[1] - edge_defects[0]
assert abs(w_sum - rise) < 5e-3

# Arctangent in energy (isolated perturber) against the full defect
energies = -0.5 / many**2
simple = mu1 + 0.5 + np.arctan(2 * (energies - E_p) / width) / np.pi
simple_error = np.max(np.abs(simple - defect(nu2_of(many), mu1, nu_p, R2)))
assert simple_error < 0.01

# Decay: complex roots of the level condition against the weighted rates
table_n = np.arange(8, 18)
x1 = np.array([level(n) for n in table_n])
x2 = nu2_of(x1)
w2 = fraction(x1, x2, nu_p, R2)
rate = (1 - w2) / (tau0_ns * x1**3) + w2 / taup_ns * (nu_p / x2)**3
tau = 1 / rate
beta1 = 1 / (2 * tau0_ns * ns)
beta2 = nu_p**3 / (2 * taup_ns * ns)
mp.mp.dps = 30


def complex_condition(E):
    a = mp.pi * (1 / mp.sqrt(-2 * E) + mp.mpc(mu1, beta1))
    b = mp.pi * (1 / mp.sqrt(2 * (I2 - E)) + mp.mpc(mu2, beta2))
    return mp.sin(a) * mp.sin(b) - R2 * mp.cos(a) * mp.cos(b)


rate_error = 0.0
for nu, g in zip(x1, rate):
    start = mp.mpf(-0.5 / nu**2)
    root = mp.findroot(complex_condition, (start, start * (1 + mp.mpf(10)**-8)))
    rate_error = max(rate_error, abs(float(-2 * root.imag) * ns / g - 1))
assert rate_error < 1e-5
shortening = tau0_ns * x1**3 / tau
assert np.all(shortening > 1)

# Real two-channel radial equation (s waves) in a Sturmian basis.
# Core potentials are multiples of exp(-r^2); the Coulomb tail is -1/r.
size, lam = 120, 0.08
k = np.arange(size)
overlap = np.diag((k + 1) / lam)
off = -np.sqrt((k[:-1] + 1.0) * (k[:-1] + 2.0)) / (2 * lam)
overlap += np.diag(off, 1) + np.diag(off, -1)
coulomb = np.diag((k + 1) * lam - 1) - lam**2 / 2 * overlap
node, weight = np.polynomial.legendre.leggauss(200)
r, weight = 4 * (node + 1), 4 * weight
x = 2 * lam * r
basis = eval_genlaguerre(k[:, None], 1.0, x[None, :])
basis = basis * x * np.exp(-x / 2) / np.sqrt(k[:, None] + 1)
core = (basis * (weight * np.exp(-r**2))) @ basis.T
v11, v22, v12 = -1.0, 0.5, 0.25
e_alone, c_alone = eigh(coulomb + v22 * core, overlap)
nu_alone = 1 / np.sqrt(-2 * e_alone[2])
loss_alone = c_alone[:, 2] @ core @ c_alone[:, 2]
gap = -e_alone[2] - 0.5 / 11.5**2
zero = np.zeros((size, size))
H = np.block([[coulomb + v11 * core, v12 * core],
              [v12 * core, coulomb + v22 * core + gap * overlap]])
S = np.block([[overlap, zero], [zero, overlap]])
e_all, c_all = eigh(H, S)
keep = (e_all > -0.5 / 8**2) & (e_all < -0.5 / 25**2)
e_rad, c2 = e_all[keep], c_all[size:, keep]
norm2 = np.sum(c2 * (overlap @ c2), axis=0)
r1 = 1 / np.sqrt(-2 * e_rad)
r2nu = 1 / np.sqrt(2 * (gap - e_rad))
d_rad = np.ceil(r1[0]) + np.arange(len(r1)) - r1
guess = r2nu[np.argmin(np.abs(d_rad - d_rad[0] - 0.5))]
fit, _ = curve_fit(defect, r2nu, d_rad, p0=[d_rad[0], guess, 0.03])
fit_error = np.max(np.abs(defect(r2nu, *fit) - d_rad))
w_rad = fraction(r1, r2nu, fit[1], fit[2])
norm_error = np.max(np.abs(w_rad - norm2))
# Tolerances allow for the slow energy dependence of the core parameters
assert fit_error < 0.01
assert norm_error < 0.02
assert 0.8 < d_rad[-1] - d_rad[0] < 1
top = np.argmax(norm2)
loss_direct = (c2[:, top] @ core @ c2[:, top]) / loss_alone
loss_formula = w_rad[top] * (nu_alone / r2nu[top])**3
# Agreement is approximate: the core wave is not exactly that of the perturber
assert abs(loss_direct / loss_formula - 1) < 0.15

print(f"Model: I2 = {I2} hartree, mu1 = {mu1}, mu2 = {mu2}, R = {R}")
print(f"Lifetimes put in: tau0 = {tau0_ns} ns, tau_p = {taup_ns} ns")
print(f"Perturber: nu_p = {nu_p:.4f}, E_p = {1e3*E_p:.4f} millihartree")
print(f"nu1 at the perturber energy = {1/np.sqrt(-2*E_p):.3f}")
print(f"Coupling width = {1e3*width:.4f} millihartree")
print(f"Level spacing there = {1e3*(-2*E_p)**1.5:.4f} millihartree")
print(f"Rise of defect for one unit of nu2 = {cycle_rise:.6f}")
print(f"nu2 at edges n=7.5 and n=400.5: {nu2_of(edges[0]):.4f}, "
      f"{nu2_of(edges[1]):.4f}")
print(f"Defect at these edges: {edge_defects[0]:.4f}, {edge_defects[1]:.4f}")
print(f"Rise of defect between edges = {rise:.4f}")
print(f"Sum of fractions w2, n=8 to 400 = {w_sum:.4f}")
print(f"Levels with 6.5<nu1<20.5: {len(scan)}, without perturber: {unperturbed}")
print(f"Largest error of simple arctangent defect = {simple_error:.4f}")
print(f"Largest error of w2 against dE/dI2 = {w_error:.1e}")
print(f"Largest relative error of rates, complex roots = {rate_error:.1e}")
print("n, E (millihartree), nu1, nu2, defect, w2, tau (ns), shortening factor")
for i, n in enumerate(table_n):
    print(f"{n:2d} {-500/x1[i]**2:9.4f} {x1[i]:8.4f} {x2[i]:7.4f} "
          f"{n-x1[i]:7.4f} {w2[i]:7.4f} {tau[i]:8.2f} {shortening[i]:7.2f}")
print(f"Radial model: core strengths V11, V22, V12 = {v11}, {v22}, {v12} hartree")
print(f"Radial model: threshold gap = {gap:.6f} hartree, levels = {len(r1)}")
print(f"Radial fit: mu1 = {fit[0]:.4f}, nu_p = {fit[1]:.4f}, R^2 = {fit[2]:.5f}")
print(f"Radial model: defect from {d_rad[0]:.4f} to {d_rad[-1]:.4f}")
print(f"Radial model: largest defect misfit = {fit_error:.5f}")
print("Radial model: nu1, channel-2 norm, w2 from formula")
for i in range(max(top - 2, 0), min(top + 3, len(r1))):
    print(f"{r1[i]:8.4f} {norm2[i]:8.4f} {w_rad[i]:8.4f}")
print(f"Radial model: largest error of w2 = {norm_error:.5f}")
print(f"Loss relative to bare perturber, top level: direct {loss_direct:.4f}, "
      f"formula {loss_formula:.4f}")
print("all good")
```

Output:

```
Model: I2 = 0.05 hartree, mu1 = 0.2, mu2 = 0.95, R = 0.15
Lifetimes put in: tau0 = 1.0 ns, tau_p = 10.0 ns
Perturber: nu_p = 3.0500, E_p = -3.7490 millihartree
nu1 at the perturber energy = 11.549
Coupling width = 0.5049 millihartree
Level spacing there = 0.6493 millihartree
Rise of defect for one unit of nu2 = 1.000000
nu2 at edges n=7.5 and n=400.5: 2.9008, 3.1622
Defect at these edges: 0.2141, 1.1806
Rise of defect between edges = 0.9664
Sum of fractions w2, n=8 to 400 = 0.9665
Levels with 6.5<nu1<20.5: 15, without perturber: 14
Largest error of simple arctangent defect = 0.0020
Largest error of w2 against dE/dI2 = 3.1e-09
Largest relative error of rates, complex roots = 1.3e-12
n, E (millihartree), nu1, nu2, defect, w2, tau (ns), shortening factor
 8   -8.2564   7.7820  2.9296  0.2180  0.0087   324.10    1.45
 9   -6.5004   8.7703  2.9748  0.2297  0.0156   317.94    2.12
10   -5.2633   9.7466  3.0079  0.2534  0.0357   210.00    4.41
11   -4.3845  10.6788  3.0321  0.3212  0.1235    75.23   16.19
12   -3.8403  11.4104  3.0474  0.5896  0.4282    23.09   64.35
13   -3.4571  12.0263  3.0583  0.9737  0.2374    41.68   41.73
14   -3.0033  12.9028  3.0714  1.0972  0.0571   165.72   12.96
15   -2.6000  13.8675  3.0831  1.1325  0.0214   409.72    6.51
16   -2.2666  14.8523  3.0929  1.1477  0.0108   747.03    4.39
17   -1.9918  15.8439  3.1011  1.1561  0.0064  1160.33    3.43
Radial model: core strengths V11, V22, V12 = -1.0, 0.5, 0.25 hartree
Radial model: threshold gap = 0.047815 hartree, levels = 18
Radial fit: mu1 = 0.1581, nu_p = 3.1188, R^2 = 0.01552
Radial model: defect from 0.1769 to 1.1406
Radial model: largest defect misfit = 0.00023
Radial model: nu1, channel-2 norm, w2 from formula
  9.8092   0.0207   0.0207
 10.7707   0.0704   0.0704
 11.5735   0.4120   0.4121
 12.0884   0.3524   0.3523
 12.9261   0.0594   0.0594
Radial model: largest error of w2 = 0.00008
Loss relative to bare perturber, top level: direct 0.4154, formula 0.4115
all good
```
